\section*{Periodic screw-dislocation dipoles: image sums, linear error and core energy}

\section{Rows first or columns first}

Take a rectangular cell of width $L$ and height $H$ holding two straight screw dislocations normal to the page, with Burgers vectors $+b$ and $-b$. The positive one lies a distance $d$ to the right of the negative one. To make the displacement periodic, the obvious recipe is to add the fields of all periodic images. Even this small case shows that the recipe is incomplete.

Points of the plane are complex numbers $z=x+iy$, and the displacement $w$ is along the line. With the dislocations at $z_\pm$, one dipole gives
\begin{equation}
 w_{\rm d}(z)=\frac{b}{2\pi}\,{\rm Im}\ln\frac{z-z_+}{z-z_-}.
 \label{dip}
\end{equation}
With the principal logarithm the cut is where the quotient is negative, which is the segment joining the dislocations. For $d>0$, just above the segment the numerator has argument $\pi$ and the denominator $0$, so $w_{\rm d}=b/2$; just below, $w_{\rm d}=-b/2$. The upward jump is $b$.

At a large distance from the midpoint, $\ln[(z-d/2)/(z+d/2)]\simeq-d/z$. Sum first along an infinite horizontal row. At height $y\gg L$ above it the sum becomes an integral,
\begin{equation}
 w_{\rm row}\to\frac{bd}{2\pi L}\int_{-\infty}^{\infty}
 \frac{y\,dX}{X^2+y^2}=\frac{bd}{2L},
\end{equation}
because $-{\rm Im}\,[1/(iy-X)]=y/(X^2+y^2)$. Below the row the sign is reversed. Now stack $2M+1$ rows and move up by $H$. Relative to the observer, one row has been added far below and one removed far above. The first change adds $bd/2L$; the second removes $-bd/2L$. The displacement has therefore changed by $bd/L$: the sum of periodic images is not periodic.

Sum instead along infinite vertical columns. At horizontal distance $x$, the integrand is $-{\rm Im}\,[1/(x-iY)]=-Y/(x^2+Y^2)$, which is odd in $Y$, so the far field of a column vanishes. This order gives a periodic displacement at once. The two answers differ by $bdy/(LH)$.

Neither order is wrong as arithmetic. The series has no value until an order is given, and the order chooses a uniform strain. To use such a sum, one must know that strain and then set it by a physical condition.

\section{The form of the error}

Let the cell vectors be $c_1,c_2$, with area $S={\rm Im}(\bar c_1c_2)>0$. Write $u\cdot v={\rm Re}(\bar u v)$ for the scalar product, $d=z_+-z_-$, $m$ for the midpoint and $\zeta=z-m$. The formulas hold in any consistent units. For an image displaced by a lattice vector $R$, divide numerator and denominator by $-R$ and use $\ln(1-x)=-\sum_p x^p/p$:
\begin{align}
 \ln\frac{\zeta-R-d/2}{\zeta-R+d/2}
 &=\sum_{p\ge1}\frac{(\zeta+d/2)^p-(\zeta-d/2)^p}{pR^p}\nonumber\\
 &=\frac dR+\frac{d\zeta}{R^2}
 +\frac{d\zeta^2+d^3/12}{R^3}
 +\frac{d\zeta^3+d^3\zeta/4}{R^4}+\cdots .
 \label{expand}
\end{align}
This holds for $|R|>|\zeta|+|d|/2$. Choose a summation region symmetric under $R\to-R$; the odd powers then cancel in pairs. In two dimensions $\sum|R|^{-4}$ converges, but $\sum|R|^{-2}$ diverges logarithmically, so the $R^{-2}$ term converges by angular cancellation alone. If a fixed shape is enlarged by a factor $\lambda$, the added ring contributes in proportion to $\ln\lambda\int_0^{2\pi}e^{-2i\theta}d\theta=0$. A limit exists for each shape, but it can differ between shapes.

For two regions $A$ and $B$, let $K=\sum_{R\ne0}R^{-2}$ in each. Their fields differ by
\begin{equation}
 w_A-w_B=\frac b{2\pi}{\rm Im}\,[d\,\zeta\,(K_A-K_B)].
\end{equation}
Since ${\rm Im}(q\zeta)=x\,{\rm Im}\,q+y\,{\rm Re}\,q$, its gradient, written as a complex number, is $i\bar q$. Hence
\begin{equation}
 s_A-s_B=\frac{b}{2\pi}\,i\,\overline{d(K_A-K_B)} ,
 \label{slope}
\end{equation}
where $s$ denotes the spurious gradient in each sum.

It remains to show that one sum is periodic apart from such a term. The second derivative of each complex logarithm falls as $|R|^{-3}$. Its sum is absolutely convergent, independent of order and periodic. The difference $w(z+c)-w(z)$ therefore has zero second derivatives. It also has no cuts, because a cell translation maps cuts onto cuts. To find its gradient, note that translation exchanges only images at the boundary of the region. There are $O(N)$ of them at distance $O(N)$, each with gradient $O(N^{-2})$, so the gradient difference vanishes as $N\to\infty$. Their displacements are $O(N^{-1})$, so their total can stay finite. The difference is a constant, and
\begin{equation}
 s\cdot c_j=w(z+c_j)-w(z),\qquad
 w_{\rm per}(z)=w_{\rm sum}(z)-s\cdot(z-m).
 \label{correct}
\end{equation}
Two offsets determine the two components of $s$. They are best measured between $m-c_j/2$ and $m+c_j/2$, provided that neither point lies on a cut, since the neglected terms are smallest near $m$.

Measuring $s$ in the finite sum also absorbs the truncation error of the $R^{-2}$ term, which is linear in $\zeta$. The first error left comes from $\sum R^{-4}$ outside the region and is $O(N^{-2})$. An oblique cell of area $3384\,\text{\AA}^2$ with $|d|=28.35$ \AA\ and $b=5.19$ \AA\ shows this. Summing from $-N$ to $N$ along both cell vectors, the raw offsets at $N=30$ are $-0.801$ and $0.675$ \AA. After correction the largest periodicity error at twelve points is $3.4\times10^{-3}$ \AA\ for $N=15$ and $8.7\times10^{-4}$ \AA\ for $N=30$. The ratio is 3.88; since the block ends half a cell beyond its last images, the estimate is $(30.5/15.5)^2=3.87$.

\section{Periodic does not mean stress-free}

The column sum of the first section is periodic, the row sum is not, yet the row sum has the smaller mean stress. To see why, integrate the full gradient of $w_{\rm per}$ over a cell. Opposite edges cancel, so the result is zero. The full gradient consists of the elastic gradient $\beta$ and a delta function of strength $b$ on the cut, whose normal times length is $id$, the vector $d$ turned by $+90^\circ$. Therefore
\begin{equation}
 0=S\langle\beta\rangle+b\,id,
 \qquad \langle\beta\rangle=-\frac bS\,id .
 \label{mean}
\end{equation}
The slip on the cut has to be compensated by elastic strain if the cell vectors are held fixed. Zero mean stress is restored by adding $\varepsilon_0\cdot z$ to the displacement, with
\begin{equation}
 \varepsilon_0=\frac bS\,id .
 \label{tilt}
\end{equation}
The cell vectors then acquire components $\varepsilon_0\cdot c_j$ along the dislocation line. This is a physical tilt of the cell, whereas $s$ is a property of the summation. For the rectangular cell $\varepsilon_0=ibd/(LH)$, which is the gradient that the row sum happened to contain.

The elastic energy per length is $(\mu/2)\int|\beta|^2dA$ with shear modulus $\mu$. If a tilt $\varepsilon$ is imposed, the gradient is $\beta_0+(\varepsilon-\varepsilon_0)$, where $\beta_0$ has zero mean. The cross term integrates to zero, leaving
\begin{equation}
 E(\varepsilon)=E_0+\tfrac12\mu S|\varepsilon-\varepsilon_0|^2 .
 \label{penalty}
\end{equation}
A fixed cell can be treated too, but the last term must then be counted as elastic energy. If it is left in the remainder, it appears as a false core energy that depends on cell and dipole.

\section{Correcting the energy}

The energy sum has the same defect. Write the summed complex field as $-\phi+iw$. Comparing its derivatives along $x$ and $y$ gives $\phi_x=-w_y$ and $\phi_y=w_x$, or
\begin{equation}
 \nabla\phi=i\beta .
 \label{dual}
\end{equation}
The potential $\phi$ has no cuts and obeys $-\nabla^2\phi=b[\delta(z-z_+)-\delta(z-z_-)]$. By (\ref{dual}), zero mean stress means that $\phi$ is periodic. Integration by parts then has no boundary term at the cell edges, and
\begin{equation}
 E_0=\tfrac12\mu b\,[\phi_0(z_+)-\phi_0(z_-)],
 \label{energydef}
\end{equation}
where the logarithm of a dislocation at its own position is evaluated at a core radius $r_c$. This defines the elastic part; it requires $r_c\ll|d|$ and the image distances if it is to represent the energy outside the cores. For the five cells below, $E_0$ exceeds the continuum energy outside two circles of radius $r_c$ by $0.002$ to $0.04$ eV/\AA, so the core energies quoted later refer to this definition of $E_0$.

Insert the image sum. The home dipole gives a potential difference $(b/\pi)\ln(|d|/r_c)$. For an image,
\begin{equation}
 -\frac b{2\pi}\left[\ln\frac{|R|}{|R-d|}-\ln\frac{|R+d|}{|R|}\right]
 =\frac b{2\pi}\ln\left|1-\frac{d^2}{R^2}\right| .
\end{equation}
Thus the raw energy is
\begin{equation}
 E_{\rm sum}=\frac{\mu b^2}{2\pi}\left[
 \ln\frac{|d|}{r_c}+\frac12\sum_{R\ne0}
 \ln\left|1-\frac{d^2}{R^2}\right|\right].
 \label{raw}
\end{equation}
At large $R$ its terms are $-{\rm Re}(d^2/R^2)/2$, again conditionally convergent. The mean elastic gradient of the summed field is $h=s-\varepsilon_0$. By (\ref{dual}) its potential contains the extra term $(ih)\cdot z$, which contributes $(\mu b/2)(ih)\cdot d$ to (\ref{energydef}). Since $(ih)\cdot d={\rm Re}(-i\bar h d)={\rm Im}(\bar h d)$,
\begin{equation}
 E_0=E_{\rm sum}-\frac{\mu b}{2}(h_xd_y-h_yd_x),
 \qquad h=s-\varepsilon_0 .
 \label{fix}
\end{equation}

The rectangular cell checks the sign. For rows first, $h=0$ and no correction is needed. For columns first, $s=0$ and $h=-ibd/S$, so $E_{\rm sum}=E_0+\mu b^2d^2/(2S)$. This agrees with (\ref{penalty}) at $\varepsilon=0$. For general $h$ the correction is linear in $h$ while the true strain energy is quadratic, so the raw sum need not be the energy of a cell with that strain.

In the oblique cell, an equal block of images ($N=100$) gives $E_{\rm sum}=3.986$ eV/\AA, and a block three times longer along $c_1$ gives $3.794$ eV/\AA. The measured $|s_A-s_B|$, $0.01369$, agrees with (\ref{slope}). After (\ref{fix}) both blocks give $3.2105$ eV/\AA.

A closed form gives a separate check. Let $\tau=c_2/c_1$, $\xi=z/c_1$ and
\begin{equation}
 \theta_1(v)=2\sum_{n\ge0}(-1)^n e^{i\pi\tau(n+1/2)^2}\sin[(2n+1)v].
\end{equation}
Writing the sines as exponentials and shifting $n$ by one gives $\theta_1(v+\pi\tau)=-e^{-i\pi\tau-2iv}\theta_1(v)$. The change of its logarithmic derivative across the cell shows, by the argument principle, that there is one zero per cell, at $v=0$. Consequently
\begin{equation}
 G(z)=-\frac1{2\pi}\ln|\theta_1(\pi\xi)|
 +\frac{({\rm Im}\,\xi)^2}{2\,{\rm Im}\,\tau}
\end{equation}
is periodic: under $\xi\to\xi+\tau$ the first term changes by $-{\rm Im}\,\tau/2-{\rm Im}\,\xi$ and the second by the opposite amount. It obeys $-\nabla^2G=\delta-1/S$, and the uniform term cancels for a dipole. So $E_0=\mu b^2[G(r_c)-G(d)]$, with $\theta_1$ linearized at $r_c$. For the five cells below, this and (\ref{fix}) agree within $3\times10^{-4}$ eV/\AA.

\section{A lattice that has a core}

Elasticity cannot supply the core energy. Consider rigid atomic columns on a triangular lattice of spacing $a$, free to slide along their length. Each neighbour bond $e$ has energy $\frac k2t^2$ per length, with
\begin{equation}
 t=u_j-u_i+\varepsilon\cdot e-bn .
\end{equation}
The integer $n$ selects the nearest well, because a relative slide by $b$ restores the crystal. For a uniform gradient $\beta$, the three bonds per column satisfy $\sum(e\cdot\beta)^2=\frac32a^2|\beta|^2$. Dividing by the area $\sqrt3a^2/2$ gives an energy density $\frac12\sqrt3k|\beta|^2$, so $k=\mu/\sqrt3$.

The field $w_{\rm per}+\varepsilon_0\cdot z$ chooses every $n$. Bonds crossing the cell edge use the same column displacements as bonds inside, so an offset left in the field appears as extra stretch on those bonds, and a large enough offset would select the wrong well. In the five cells below the raw field still selects the same $n$. With the wells fixed the energy is quadratic, and relaxation is one linear solve. Then
\begin{equation}
 E_{\rm core}=\tfrac12(E_{\rm lattice}-E_0).
 \label{core}
\end{equation}

For this model the large-distance answer can be derived. Force balance at a column says that the sum of $t$ over its outward bonds vanishes. Hence $t$ can be written as a potential difference between the centres of the two triangles sharing the bond. The sum of $t$ around a triangle is $\pm b$ at a core and zero elsewhere. These are Kirchhoff's laws for unit resistors on a honeycomb, with current $b$ fed in at one core and removed at the other, so $E_{\rm lattice}=\frac12kb^2R_{\rm h}$. Both cores lie in triangles of the same orientation. Eliminating each centre of the other orientation replaces a three-resistor star by a triangle of resistors 3: its potential is the mean of its neighbours, so the current from neighbour 1 is $[(V_1-V_2)+(V_1-V_3)]/3$. Therefore $R_{\rm h}=3R_{\rm t}$, where $R_{\rm t}$ is the resistance of a triangular lattice of unit resistors.

For separation $na$ along a lattice row, set $X=k_xa/2$ and $Y=\sqrt3k_ya/2$. Fourier transformation gives
\begin{equation}
 R_{\rm t}=2\left\langle
 \frac{1-\cos2nX}{6-2\cos2X-4\cos X\cos Y}\right\rangle_{X,Y}.
\end{equation}
The average of $1/(A-B\cos Y)$ is $(A^2-B^2)^{-1/2}$. Here $A=4+4\sin^2X$ and $B=4\cos X$, so $A^2-B^2=16\sin^2X(3+\sin^2X)$ and
\begin{equation}
 R_{\rm t}=\frac1\pi\int_0^{\pi/2}
 \frac{1-\cos2nX}{\sin X\sqrt{3+\sin^2X}}\,dX .
\end{equation}
Replace the square root by $\sqrt3$ first. Raising $n$ by one step from $n-1$ adds $\int2\sin[(2n-1)X]dX=2/(2n-1)$, hence
\begin{equation}
 \int_0^{\pi/2}\frac{1-\cos2nX}{\sin X}dX
 =\sum_{j=1}^n\frac2{2j-1}\to\ln n+\gamma+2\ln2 ,
\end{equation}
with $\gamma$ Euler's constant. With the factor $1/\sqrt3$ taken out, the correction is the integral of $(1-\cos2nX)\,g$, where $g=[\sqrt3/\sqrt{3+\sin^2X}-1]/\sin X$ is smooth, so its oscillating part vanishes at large $n$. With $c=\cos X$ its constant part, $\int_0^{\pi/2}g\,dX$, is
\begin{equation}
 \left[\operatorname{artanh}\frac{\sqrt3c}{\sqrt{4-c^2}}
 -\operatorname{artanh}c\right]_0^1=\frac12\ln\frac34 .
\end{equation}
At $c=1-\eta$ the two arguments are $1-4\eta/3$ and $1-\eta$, which gives this limit. Adding the constants,
\begin{equation}
 R_{\rm t}\to\frac1{\sqrt3\pi}
 \left(\ln\frac{|d|}a+\gamma+\frac12\ln12\right).
\end{equation}
At $9a$ the integral is $0.738209$ and the asymptote $0.738210$. The constant is the same in other directions: the singular part of the inverse denominator is isotropic at small wave vector, and the oscillating contribution of the bounded remainder vanishes at large distance.

Since $\frac32kb^2/(\sqrt3\pi)=\mu b^2/(2\pi)$, subtracting the isolated-dipole energy $(\mu b^2/2\pi)\ln(|d|/r_c)$ and halving gives
\begin{equation}
 E_{\rm core}=\frac{\mu b^2}{4\pi}
 \left(\ln\frac{r_c}{a}+\gamma+\frac12\ln12\right).
 \label{analytic}
\end{equation}
The dependence on $r_c$ is a bookkeeping choice: it cancels against that of $E_0$.

\section{Five cells with GaN-like parameters}

A screw dislocation along the $c$ axis of a hexagonal crystal sees the same modulus $C_{44}$ for both antiplane shears, so the isotropic formula is justified in linear elasticity. Rough GaN values are $a=3.19$ \AA, $b=5.19$ \AA\ and $C_{44}=100$ GPa, or $\mu=0.6242$ eV/\AA$^3$. I set $r_c=b$. Then $\mu b^2/4\pi=1.338$ eV/\AA, and (\ref{analytic}) gives $1.338(0.487+0.577+1.242)=3.086$ eV/\AA.

In the rhombic cell, $|\varepsilon_0|=5.19\times28.71/2855=0.0522$. The lattice energy is $9.494$ and the elastic energy $3.322$ eV/\AA, so half their difference is $3.086$ eV/\AA. The other cells follow in the same way; all energies are in eV/\AA.

\begin{center}
\begin{tabular}{lccccc}
cell & $|d|$ (\AA) & $E_{\rm lattice}$ & $E_0$ & core & raw core\\
rhombic & 28.71 & 9.494 & 3.322 & 3.086 & 2.539\\
rectangular & 31.90 & 11.602 & 5.430 & 3.086 & 2.799\\
oblique & 28.35 & 9.382 & 3.211 & 3.086 & 2.698\\
tall & 28.71 & 10.225 & 4.054 & 3.086 & 2.668\\
small & 17.76 & 8.403 & 2.232 & 3.086 & 2.640
\end{tabular}
\end{center}

The last column is $(E_{\rm lattice}-E_{\rm sum})/2$, with images from $-150$ to $150$ along both cell vectors. It varies by $0.26$ eV/\AA, whereas the corrected core energies vary by $3\times10^{-5}$ eV/\AA. Agreement among raw values would not suffice either: a common offset could remain. Here (\ref{analytic}) fixes the absolute value.

Before relaxation the displacement error has a separate cost. In the rhombic cell the raw offsets are $-0.26$ and $1.30$ \AA. With the cell untilted and the columns unrelaxed, the raw field costs $22.64$ eV/\AA\ and the periodic field $11.92$ eV/\AA; the difference comes from forcing a nonperiodic field into a periodic cell. Both fields select the same wells, so both relax to $11.92$ eV/\AA: here the error spoils only the starting configuration. Relaxing the periodic field changes no column by more than $0.01$ \AA, apart from a common shift. Letting the cell tilt then gains $2.427$ eV/\AA, as (\ref{penalty}) predicts, and, with the wells held fixed, the energy minimum of the lattice lies at the tilt (\ref{tilt}).

\section{What carries over to a device layer}

The rhombic cell contains two dislocations in $2855\,\text{\AA}^2$, a density near $7\times10^{12}$ cm$^{-2}$. This is far above the rough $10^9$ cm$^{-2}$ taken here for a GaN device layer, with every line treated as a screw. The core energy can be carried over within the model, but the logarithm must be extended. With outer radius $(\pi\rho)^{-1/2}=1784$ \AA, the line energy is $3.086+1.338\ln(1784/5.19)=10.9$ eV/\AA, or 109 eV/nm. That is about 57 eV per period $b$, against $k_{\rm B}T=0.043$ eV at 500 K, so thermal equilibrium does not account for such lines.

The density is only a rough input: ten times more or fewer lines change the line energy by $\frac12\times1.338\ln10=1.54$ eV/\AA, or 14\%. The outer radius also hides the arrangement of the lines: the five dipole arrays above, scaled to this density, give $E_{\rm core}+E_0/2$ between $10.5$ and $11.7$ eV/\AA. The line energy is also proportional to the modulus, so a relative error in $C_{44}$ carries over unchanged. The core law is a further uncertainty. Replacing the parabolic wells by cosine wells of equal curvature, at fixed rhombic cell and tilt, gives a stable core with $2.47$ eV/\AA, a reduction of 20\%. The line energy falls by 5.7\%. The value stays at $2.465$ eV/\AA\ for rhombic cells of 12 to 48 columns a side. In these cells $d=c_1/2$, so the elastic force on each core vanishes by symmetry; in the other four cells the cosine wells do not hold the cores at their sites, and no core energy can be read off in this way. Real cores may also be open, reconstructed, charged or decorated by impurities; these changes are not bounded by the comparison, and the quoted core energy is not a first-principles value for GaN.

The next three estimates are smaller. A quartic elastic term with coefficient of order $\mu$ contributes about $0.02$ eV/\AA\ outside $r_c$. A rough piezoelectric constant of 0.3 C/m$^2$ and relative permittivity 9.5 limit the stiffening of $C_{44}$ to 1.1\%; for a straight screw line along $c$ in an infinite crystal, linear theory gives none, because the strain field has no divergence and so induces no electric field. A rough softening of $5\times10^{-5}$ per kelvin lowers it by 1\% between 300 and 500 K. The outer radius is 0.09 of a 2 $\mu$m film thickness; this ratio indicates when free surfaces matter but is not itself an energy error. In thinner films or at lower densities the logarithm needs a surface solution. Edge and mixed dislocations need their own in-plane fields and interaction energies, which the antiplane formulas do not contain.

\section*{Table of computed values}
\begin{verbatim}
a = 3.19 A, b = 5.19 A, C44 = 100 GPa (rough GaN)
mu = 0.6242 eV/A^3, k = 0.3604 eV/A^3, r_c = 5.19 A
mu b^2/(4 pi) = 1.3379 eV/A
Oblique cell, images -N..N along both cell vectors:
  raw offsets over c1, c2 (N=30): -0.8013, 0.6746 A
  periodicity error after correction, N=15: 3.38e-03 A
  periodicity error after correction, N=30: 8.72e-04 A
  ratio of the two errors: 3.88
  |s| equal block 0.02786, wide block 0.03114
  |change of s| measured 0.013692, from K 0.013692
  raw energy: equal 3.9860, wide 3.7940 eV/A
  corrected energy: equal 3.2105, wide 3.2105 eV/A
Lattice resistance at 9a: integral 0.738209, asymptote 0.738210
Cell: S (A^2), |d| (A), tilt; E_lattice, E0, core, raw core (eV/A)
  rhombic: 2855.3, 28.71, 0.0522; 9.4937, 3.3224, 3.0856, 2.5388
  rectangular: 3172.6, 31.90, 0.0522; 11.6015, 5.4302, 3.0856, 2.7994
  oblique: 3384.1, 28.35, 0.0435; 9.3818, 3.2105, 3.0856, 2.6979
  tall: 3454.6, 28.71, 0.0431; 10.2251, 4.0538, 3.0856, 2.6678
  small: 1269.0, 17.76, 0.0726; 8.4029, 2.2317, 3.0856, 2.6396
Core energy: mean 3.0856, formula 3.0856 eV/A
Spread over cells: corrected 3.3e-05, raw 0.261 eV/A
Rhombic cell:
  raw offsets over c1, c2: -0.2558, 1.2975 A
  untilted, unrelaxed energy: raw field 22.6354, periodic field 11.9215 eV/A
  untilted, relaxed energy: 11.9203 eV/A
  energy gained by the tilt: 2.4266 eV/A
  tilt: lattice minimum 0.052185, formula 0.052185
  largest change of a column on relaxation: 0.0091 A
Line at 1e+09 cm^-2: outer radius 1784 A
  line energy 10.899 eV/A = 108.99 eV/nm
  energy per period b 56.6 eV; kT at 500 K 0.0431 eV
Neglected effects:
  cosine-well core energy 2.4652 eV/A, change -20.1 %
  cosine-well change relative to line energy -5.7 %
  quartic elastic energy outside r_c, order 0.0169 eV/A
  piezoelectric stiffening bound 1.07 % (e15 0.3 C/m^2, eps_r 9.5, rough)
  C44 softening 300 to 500 K 1.0 % (5e-05 per K, rough)
  outer radius / film thickness (2 um) 0.089
\end{verbatim}
